# Normalization, Asymptotic Phase and Wronskian of the Coulomb Wave Functions: a program that tests the result

```python
# Coulomb wave functions.  Equation: u'' + [1 - 2 eta/rho - l(l+1)/rho^2] u = 0, rho = k r,
# eta = Z1 Z2 e^2/(4 pi eps0 hbar v).  With a = l+1+i eta, b = 2l+2, z = -2i rho, c = -l+i eta:
#   F = C rho^(l+1) e^(i rho) M(a,b,z),  H = G + iF = e^(i theta) f,  f = z^a U(a,b,z),
#   theta = rho - eta ln(2 rho) - l pi/2 + sigma,  sigma = Im lnGamma(a),
#   C = 2^l e^(-pi eta/2)|Gamma(a)|/(2l+1)!.
# Under test: F ~ sin theta, G ~ cos theta, F'G - FG' = 1, and the closed forms of C and sigma.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import spherical_jn, spherical_yn
mp.mp.dps = 25

def C(l, eta):
    return 2**l*mp.exp(-mp.pi*eta/2)*abs(mp.gamma(mp.mpc(l+1, eta)))/mp.factorial(2*l+1)
def sigma(l, eta):
    return mp.im(mp.loggamma(mp.mpc(l+1, eta)))
def theta(l, eta, r):
    r = mp.mpf(r)
    return r - eta*mp.log(2*r) - l*mp.pi/2 + sigma(l, eta)
def F(l, eta, r):
    r = mp.mpf(r)
    return C(l, eta)*r**(l+1)*mp.re(mp.expj(r)*mp.hyp1f1(mp.mpc(l+1, eta), 2*l+2, mp.mpc(0, -2*r)))
def H(l, eta, r):
    a, z = mp.mpc(l+1, eta), mp.mpc(0, -2*mp.mpf(r))
    return mp.expj(theta(l, eta, r))*z**a*mp.hyperu(a, 2*l+2, z)
def G(l, eta, r):
    return mp.re(H(l, eta, r))
def deriv(fun, l, eta, r):
    r = mp.mpf(r); h = r*mp.mpf('1e-8')
    return (fun(l, eta, r+h) - fun(l, eta, r-h))/(2*h)

# ---- algebra: reduction to Kummer, logarithm obstruction, total-derivative kernel
z, t, A_, B_ = sp.symbols('z t a b'); et = sp.symbols('eta', real=True); w = sp.Function('w')(z)
for l in range(4):
    u, r = z**(l+1)*sp.exp(-z/2)*w, sp.I*z/2
    res = -4*u.diff(z, 2) + (1 - 2*et/r - l*(l+1)/r**2)*u
    kum = z*w.diff(z, 2) + (2*l+2-z)*w.diff(z) - (l+1+sp.I*et)*w
    assert sp.simplify(sp.expand(res*sp.exp(z/2) + 4*z**l*kum)) == 0
    cf = [sp.Integer(0), sp.Integer(1)]
    for n in range(1, 2*l+1):
        cf.append(sp.expand((2*et*cf[-1] - cf[-2])/(n*(n-2*l-1))))
    ratio = sp.cancel((2*et*cf[-1] - cf[-2])/(et*sp.prod([j**2 + et**2 for j in range(1, l+1)])))
    assert ratio.is_number and ratio != 0
K = sp.exp(z*t)*t**(A_-1)*(1-t)**(B_-A_-1)
ident = z*K.diff(z, 2) + (B_-z)*K.diff(z) - A_*K + (sp.exp(z*t)*t**A_*(1-t)**(B_-A_)).diff(t)
for vals in [{z: -3*sp.I, t: 0.3, A_: 2+1.3*sp.I, B_: 4}, {z: 1+sp.I, t: 0.2-0.7*sp.I, A_: 0.4-sp.I, B_: 2.7}]:
    assert abs(complex(ident.subs(vals).evalf())) < 1e-12

# ---- direct solution of the radial equation; no Gamma function enters
def propagate(l, eta, y, r0, r1):
    rhs = lambda r, y: [y[1], (2*eta/r + l*(l+1)/r**2 - 1)*y[0]]
    return solve_ivp(rhs, (r0, r1), y, method='DOP853', rtol=1e-12, atol=1e-13).y[:, -1]
def outgoing(l, eta, r):
    # exp(i(rho - eta ln 2rho)) times a series in 1/rho whose recurrence comes from the equation
    cn, f, fp = 1+0j, 0j, 0j
    for n in range(30):
        f += cn*r**-n; fp -= n*cn*r**(-n-1)
        cn *= (n*(n+1) + 2j*eta*n + 1j*eta - eta**2 - l*(l+1))/(2j*(n+1))
    e = np.exp(1j*(r - eta*np.log(2*r)))
    return e*f, e*(1j*(1-eta/r)*f + fp), f
def measure(l, eta):
    cs = [0.0, 1.0]
    for n in range(1, 60):
        cs.append((2*eta*cs[-1] - cs[-2])/(n*(n+2*l+1)))
    y, r0 = [sum(cs), sum((n+l+1)*x for n, x in enumerate(cs[1:]))], 1.0
    reg, amp = {}, []
    for r1 in (2.0, 6.0, 15.0, 30.0, 45.0):
        y = propagate(l, eta, y, r0, r1); r0 = r1; reg[r1] = y[0]
        if r1 >= 30:
            h, hp, _ = outgoing(l, eta, r1)
            s = np.linalg.solve([[h.imag, h.real], [hp.imag, hp.real]], y)
            amp.append(s[0] + 1j*s[1])
    assert abs(amp[0]/amp[1] - 1) < 1e-8      # constant only with the logarithmic phase
    A = amp[0]; ph = A/abs(A)
    assert abs(1/abs(A)/C(l, eta) - 1) < 1e-8
    assert abs(ph - complex(mp.expj(sigma(l, eta) - l*mp.pi/2))) < 1e-8
    h, hp, _ = outgoing(l, eta, 30.0)
    y, r0 = [(ph*h).real, (ph*hp).real], 30.0
    for r1 in (15.0, 6.0, 2.0, 0.3):
        y = propagate(l, eta, y, r0, r1); r0 = r1
        Hv, Fv = H(l, eta, r1), F(l, eta, r1)
        assert abs(y[0] - Hv.real) < 1e-8*abs(Hv)
        assert abs(Hv.imag - Fv) < 1e-15*abs(Hv)
        if r1 in reg:
            assert abs(reg[r1]/abs(A) - Fv) < 1e-8*abs(Fv) + 1e-9
    return 1/abs(A), float(np.angle(ph*1j**l))

# ---- quadrature (trapezoid after exponential maps, spectrally accurate)
dt = 0.02
tt = np.arange(-45, 5, dt); xx = np.exp(tt); ss = np.arange(-45, 45, dt)
def laplace(l, eta, r):      # integral of e^-x x^(a-1) (1 + i x/2rho)^(l - i eta)
    return dt*np.sum(np.exp(-xx + (l+1+1j*eta)*tt)*(1 + 1j*xx/(2*r))**(l-1j*eta))
def f_quad(l, eta, r):
    return laplace(l, eta, r)/complex(mp.gamma(mp.mpc(l+1, eta)))

cases = [(0, -1.7), (0, 0.6), (1, -0.4), (1, 2.5), (2, 1.3), (3, -2.5), (3, 2.5)]
for l, eta in cases:
    measure(l, eta)
    a, c = l+1+1j*eta, -l+1j*eta
    gam = abs(complex(mp.gamma(mp.mpc(l+1, eta))))
    for r in (0.8, 4.0):
        term, M = mp.mpc(1), mp.mpc(0)
        for n in range(90):
            M += term; term *= (mp.mpc(l+1, eta)+n)*mp.mpc(0, -2*r)/((2*l+2+n)*(n+1))
        assert abs(mp.im(mp.expj(r)*M)) < 1e-17
        p, q = 1/(1+np.exp(-ss)), 1/(1+np.exp(ss))
        euler = dt*np.sum(np.exp(-2j*r*p + a*np.log(p) + np.conj(a)*np.log(q)))
        assert abs(euler - complex(M)*gam**2/float(mp.factorial(2*l+1))) < 1e-12
        leg = np.exp(-0.5j*np.pi*a)*(2*r)**(-a)*laplace(l, eta, r)
        assert abs(euler - leg - np.exp(-2j*r)*np.conj(leg)) < 1e-11*(1 + abs(leg))
        fq = f_quad(l, eta, r)
        assert abs(fq - complex(H(l, eta, r)*mp.expj(-theta(l, eta, r)))) < 1e-10*abs(fq)
        bound = abs(c)*np.exp(np.pi*abs(eta)/2)/(2*r*gam)*dt*np.sum(np.exp(-xx)*xx**(l+2)*(1+xx/(2*r))**l)
        assert abs(fq - 1) <= bound
    assert abs(f_quad(l, eta, 40.0) - outgoing(l, eta, 40.0)[2]) < 1e-11
    R = 1e4
    assert abs(2j*R*(f_quad(l, eta, R) - 1)/(a*c) - 1) < 2e-3
    assert abs(-2j*R**2*(f_quad(l, eta, R+10) - f_quad(l, eta, R-10))/20/(a*c) - 1) < 5e-3
    r = 1e-6
    g0 = (complex(mp.expj(theta(l, eta, r)))*f_quad(l, eta, r)).real
    assert abs(g0*r**l*(2*l+1)*C(l, eta) - 1) < 1e-3
    for r in (0.05, 3.0, 30.0):
        W = deriv(F, l, eta, r)*G(l, eta, r) - F(l, eta, r)*deriv(G, l, eta, r)
        assert abs(W - 1) < 1e-11
    if l == 0:
        slope = (deriv(G, 0, eta, 1e-5) - deriv(G, 0, eta, 1e-6))/mp.log(10)
        assert abs(slope*C(0, eta)/(2*eta) - 1) < 1e-3
for l, eta, r in [(1, -0.4, 2.0), (2, 1.3, 5.0)]:      # agreement with the library convention
    assert abs(F(l, eta, r) - mp.coulombf(l, eta, r)) < 1e-15
    assert abs(G(l, eta, r) - mp.coulombg(l, eta, r)) < 1e-15
for l in range(4):                                     # free limit
    assert abs(C(l, 0.0)*mp.fac2(2*l+1) - 1) < 1e-15
    for r in (0.7, 5.0):
        assert abs(F(l, 0.0, r) - r*spherical_jn(l, r)) < 1e-12
        assert abs(G(l, 0.0, r) + r*spherical_yn(l, r)) < 1e-11
nn = np.arange(1, 200001)
for eta in (-1.7, 0.6, 5.0):                           # continuous branch of sigma_0
    ser = -np.euler_gamma*eta + np.sum(eta/nn - np.arctan(eta/nn)) + eta**3/(6*(nn[-1]+0.5)**2)
    assert abs(ser - sigma(0, eta)) < 1e-11
_, s5 = measure(0, 5.0)
assert abs(sigma(0, 5.0) - s5 - 2*np.pi) < 1e-8

# ---- worked example: e- p and e+ p, atomic units
pc = sc.physical_constants
mu = sc.m_p/(sc.m_p + sc.m_e); E = 0.2; k = np.sqrt(2*mu*E); rb = 10.0; rho = k*rb
v_si = np.sqrt(2*E*pc['Hartree energy'][0]/(mu*sc.m_e))
assert abs(sc.e**2/(4*np.pi*sc.epsilon_0*sc.hbar*v_si)/(mu/k) - 1) < 1e-8
print(f"E = {E} hartree = {E*pc['Hartree energy in eV'][0]:.4f} eV; mu = {mu:.7f} m_e")
print(f"k = {k:.6f} 1/bohr; r = {rb} bohr; rho = {rho:.6f}; ln(2 rho) = {np.log(2*rho):.6f}")
print("eta, rho, C, F, G, W, f are dimensionless; phases in rad")
contact = {}
for name, ZZ in (("electron-proton", -1), ("positron-proton", 1)):
    eta = ZZ*mu/k
    print(f"--- {name}: eta = {eta:.6f}, exp(-pi eta/2) = {np.exp(-np.pi*eta/2):.6f}")
    m = [measure(l, eta) for l in range(3)]
    contact[ZZ] = 2*np.pi*eta/np.expm1(2*np.pi*eta)
    assert abs(m[0][0]**2/contact[ZZ] - 1) < 1e-7
    print(f"C_0^2: closed form {contact[ZZ]:.6e}, from ODE {m[0][0]**2:.6e}")
    for l in range(3):
        if l:
            fac, dsg = np.sqrt(l*l + eta*eta)/(l*(2*l+1)), np.arctan(eta/l)
            assert abs(m[l][0]/m[l-1][0]/fac - 1) < 1e-7
            assert abs(m[l][1] - m[l-1][1] - dsg) < 1e-7
            print(f"l={l} C_l/C_(l-1) = {fac:.6f}, arctan(eta/l) = {dsg:.6f} rad")
        Fv, Gv = float(F(l, eta, rho)), float(G(l, eta, rho))
        Fp, Gp = float(deriv(F, l, eta, rho)), float(deriv(G, l, eta, rho))
        th = float(theta(l, eta, rho)); W = Fp*Gv - Fv*Gp
        assert abs(W - 1) < 1e-11
        print(f"l={l} |Gamma| = {float(abs(mp.gamma(mp.mpc(l+1, eta)))):.6f}, C = {float(C(l, eta)):.6e}, C(ODE) = {m[l][0]:.6e}")
        print(f"l={l} sigma = {float(sigma(l, eta)):.6f} rad, sigma(ODE) = {m[l][1]:.6f} rad, "
              f"turning rho = {max(0.0, eta + np.sqrt(eta**2 + l*(l+1))):.4f}")
        print(f"l={l} theta = {th:.6f} rad, sin = {np.sin(th):.6f}, cos = {np.cos(th):.6f}")
        print(f"l={l} F = {Fv:.6f}, F' = {Fp:.6f}, G = {Gv:.6f}, G' = {Gp:.6f}, W = {W:.10f}")
    ac = (1+1j*eta)*(1j*eta)
    for rr in (10.0, 100.0, 1000.0):
        x = k*rr
        print(f"l=0 r = {rr:.0f} bohr, rho = {x:.3f}: |f-1| = {abs(f_quad(0, eta, x)-1):.4e}, |ac|/2rho = {abs(ac)/(2*x):.4e}")
    x = k*1e-3
    print(f"l=0 r = 0.001 bohr: F/(C rho) = {float(F(0, eta, x)/(C(0, eta)*x)):.6f}, G C = {float(G(0, eta, x)*C(0, eta)):.6f}")
print(f"C_0^2 ratio electron/positron = {contact[-1]/contact[1]:.5e}, exp(2 pi |eta|) = {np.exp(2*np.pi*mu/k):.5e}")
print(f"eta = 5: sigma_0 continuous = {float(sigma(0, 5.0)):.6f} rad, principal (ODE) = {s5:.6f} rad")
print("OK")
```

Running it gives:

```
E = 0.2 hartree = 5.4423 eV; mu = 0.9994557 m_e
k = 0.632283 1/bohr; r = 10.0 bohr; rho = 6.322834; ln(2 rho) = 2.537315
eta, rho, C, F, G, W, f are dimensionless; phases in rad
--- electron-proton: eta = -1.580708, exp(-pi eta/2) = 11.976795
C_0^2: closed form 9.932367e+00, from ODE 9.932367e+00
l=0 |Gamma| = 0.263139, C = 3.151566e+00, C(ODE) = 3.151566e+00
l=0 sigma = 0.125087 rad, sigma(ODE) = 0.125087 rad, turning rho = 0.0000
l=0 theta = 10.458676 rad, sin = -0.859299, cos = -0.511473
l=0 F = -0.847901, F' = -0.394873, G = -0.313751, G' = 1.033267, W = 1.0000000000
l=1 C_l/C_(l-1) = 0.623488, arctan(eta/l) = -1.006731 rad
l=1 |Gamma| = 0.492193, C = 1.964964e+00, C(ODE) = 1.964964e+00
l=1 sigma = -0.881643 rad, sigma(ODE) = -0.881643 rad, turning rho = 0.5403
l=1 theta = 7.881149 rad, sin = 0.999631, cos = -0.027164
l=1 F = 0.855967, F' = -0.368312, G = -0.313794, G' = -1.033248, W = 1.0000000000
l=2 C_l/C_(l-1) = 0.254924, arctan(eta/l) = -0.668832 rad
l=2 |Gamma| = 1.254719, C = 5.009172e-01, C(ODE) = 5.009172e-01
l=2 sigma = -1.550475 rad, sigma(ODE) = -1.550475 rad, turning rho = 1.3345
l=2 theta = 5.641521 rad, sin = -0.598530, cos = 0.801101
l=2 F = -0.029382, F' = 1.077105, G = 0.927334, G' = 0.039625, W = 1.0000000000
l=0 r = 10 bohr, rho = 6.323: |f-1| = 1.9805e-01, |ac|/2rho = 2.3381e-01
l=0 r = 100 bohr, rho = 63.228: |f-1| = 2.2952e-02, |ac|/2rho = 2.3381e-02
l=0 r = 1000 bohr, rho = 632.283: |f-1| = 2.3337e-03, |ac|/2rho = 2.3381e-03
l=0 r = 0.001 bohr: F/(C rho) = 0.999001, G C = 1.012029
--- positron-proton: eta = 1.580708, exp(-pi eta/2) = 0.083495
C_0^2: closed form 4.827144e-04, from ODE 4.827144e-04
l=0 |Gamma| = 0.263139, C = 2.197076e-02, C(ODE) = 2.197076e-02
l=0 sigma = -0.125087 rad, sigma(ODE) = -0.125087 rad, turning rho = 3.1614
l=0 theta = 2.186992 rad, sin = 0.816083, cos = -0.577934
l=0 F = 0.802868, F' = -0.648439, G = -0.865547, G' = -0.546473, W = 1.0000000000
l=1 C_l/C_(l-1) = 0.623488, arctan(eta/l) = 1.006731 rad
l=1 |Gamma| = 0.492193, C = 1.369851e-02, C(ODE) = 1.369851e-02
l=1 sigma = 0.881643 rad, sigma(ODE) = 0.881643 rad, turning rho = 3.7017
l=1 theta = 1.622926 rad, sin = 0.998642, cos = -0.052106
l=1 F = 1.093054, F' = -0.398936, G = -0.512491, G' = -0.727822, W = 1.0000000000
l=2 C_l/C_(l-1) = 0.254924, arctan(eta/l) = 0.668832 rad
l=2 |Gamma| = 1.254719, C = 3.492084e-03, C(ODE) = 3.492084e-03
l=2 sigma = 1.550475 rad, sigma(ODE) = 1.550475 rad, turning rho = 4.4960
l=2 theta = 0.720961 rad, sin = 0.660107, cos = 0.751172
l=2 F = 1.262009, F' = -0.003395, G = 0.126049, G' = -0.792726, W = 1.0000000000
l=0 r = 10 bohr, rho = 6.323: |f-1| = 2.8792e-01, |ac|/2rho = 2.3381e-01
l=0 r = 100 bohr, rho = 63.228: |f-1| = 2.3829e-02, |ac|/2rho = 2.3381e-02
l=0 r = 1000 bohr, rho = 632.283: |f-1| = 2.3425e-03, |ac|/2rho = 2.3381e-03
l=0 r = 0.001 bohr: F/(C rho) = 1.001000, G C = 0.987940
C_0^2 ratio electron/positron = 2.05761e+04, exp(2 pi |eta|) = 2.05761e+04
eta = 5: sigma_0 continuous = 3.815899 rad, principal (ODE) = -2.467287 rad
OK
```
